# Is Thomas-Fermi screening accurate at every scattering angle?: verification in Python

```python
"""
Result under test: the static zero-temperature Lindhard response of a 3D electron
gas is half its long-wavelength value at q = 2 kF. Thomas-Fermi (TF) screening,
which keeps the long-wavelength value at all q, therefore underestimates Born
backscattering from a charged donor by
    R = [(1 + s)/(1 + s/2)]^2,   s = kTF^2/(4 kF^2).
Symbols: kF Fermi wavevector, kTF TF screening wavevector, x = q/(2 kF),
F(x) response divided by the density of states g, a* effective Bohr radius.
Lengths are in nm and energies in eV unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expit


def lindhard(x):
    """Closed form of the normalized static response."""
    x = np.asarray(x, dtype=float)
    small = x < 1e-3
    touching = np.abs(x - 1) < 1e-12
    y = np.where(small | touching, 0.5, x)
    value = 0.5 + (1 - y**2) / (4*y) * np.log(np.abs((1 + y) / (1 - y)))
    return np.where(small, 1 - x**2/3, np.where(touching, 0.5, value))


def thomas_fermi(x):
    return np.ones_like(np.asarray(x, dtype=float))


# ---- Response from its definition; here kF = 1 and hbar^2/(2m) = 1 ----
def response_from_definition(x):
    """Integrate occupation difference over energy difference."""
    q = 2*x

    def disc(k):
        return np.pi*max(1 - k*k, 0.0)

    def integrand(k):
        return (disc(k - q/2) - disc(k + q/2)) / (2*q*k)

    edges = sorted({0.0, abs(1 - q/2), 1 + q/2})
    return sum(quad(integrand, a, b)[0] for a, b in zip(edges, edges[1:]))/np.pi


def response_from_diagonalization(x, strength=0.004, points=4000):
    """Density wave of filled Bloch states in strength*cos(q z)."""
    q = 2*x
    kz = -q/2 + q*(np.arange(points) + 0.5)/points
    orders = np.arange(-4, 5)
    size = len(orders)
    ham = np.zeros((points, size, size))
    index = np.arange(size)
    ham[:, index, index] = (kz[:, None] + q*orders)**2
    ham[:, index[:-1], index[1:]] = strength/2
    ham[:, index[1:], index[:-1]] = strength/2
    energy, vectors = np.linalg.eigh(ham)
    cosine = np.sum(vectors[:, :-1, :]*vectors[:, 1:, :], axis=1)
    filling = np.maximum(1 - energy, 0)/(4*np.pi)
    density_wave = 4*np.sum(filling*cosine)*(q/points)/(2*np.pi)
    return -density_wave/strength*(2*np.pi**2)


for x_test in (0.2, 0.6, 1.0, 1.7):
    assert abs(response_from_definition(x_test) - lindhard(x_test)) < 1e-7
diag_mid = response_from_diagonalization(0.6)
diag_back = response_from_diagonalization(1.0)
assert abs(diag_mid/lindhard(0.6) - 1) < 0.01
assert abs(diag_back/0.5 - 1) < 0.01  # finite potential and finite k grid
j = np.arange(1, 100)
for x_test in (0.3, 0.8):
    series = 1 - np.sum(x_test**(2*j)/(4*j**2 - 1))
    assert abs(series - lindhard(x_test)) < 1e-10
sphere_average = quad(lambda z: 0.75*(1 - z*z)/(1 + z), -1, 1)[0]
assert abs(2*sphere_average/4 / 1.5 - response_from_definition(1.0)) < 1e-8

# ---- Rough parameters in the regime of an n+ GaN contact layer ----
density_cm3, mass_ratio, eps_static, temperature = 1e20, 0.2, 9.0, 300.0
gap, phonon_energy, eps_high = 3.4, 0.09, 5.3
density = density_cm3*1e-21
mass = mass_ratio*const.m_e
kinetic = const.hbar**2/(2*mass)/const.e*1e18
kF = (3*np.pi**2*density)**(1/3)
EF = kinetic*kF**2
kT = const.k*temperature/const.e
e2_eps0 = const.e/const.epsilon_0*1e9
a_star = 4*np.pi*eps_static*2*kinetic/e2_eps0
dos = 3*density/(2*EF)
kTF = np.sqrt(e2_eps0*dos/eps_static)
s = kTF**2/(4*kF**2)


def density_at(energy):
    return (energy/kinetic)**1.5/(3*np.pi**2)


step = 1e-4*EF
dos_difference = (density_at(EF + step) - density_at(EF - step))/(2*step)
assert abs(dos_difference/dos - 1) < 1e-6
assert abs(s*np.pi*kF*a_star - 1) < 1e-9


def born_amplitude(theta, response):
    x = np.sin(theta/2)
    return (2/a_star)/(4*kF**2*x**2 + kTF**2*response(x))


def back_ratio(s_value):
    return ((1 + s_value)/(1 + s_value/2))**2


def born_transport(response):
    def integrand(theta):
        return ((1 - np.cos(theta))*np.sin(theta)
                * float(born_amplitude(theta, response))**2)
    return 2*np.pi*quad(integrand, 0, np.pi, epsabs=1e-12, limit=200)[0]


back_tf = float(born_amplitude(np.pi, thomas_fermi))**2
back_lin = float(born_amplitude(np.pi, lindhard))**2
R = back_lin/back_tf
assert abs(R/back_ratio(s) - 1) < 1e-10
# Born amplitude from the real-space Yukawa potential
yukawa_transform = quad(lambda r: (2/a_star)*np.exp(-kTF*r)*np.sin(2*kF*r),
                        0, 40/kTF, limit=500)[0]/(2*kF)
assert abs(yukawa_transform**2/back_tf - 1) < 1e-6
angles = np.linspace(0.01, np.pi, 400)
ratios = (born_amplitude(angles, lindhard)
          / born_amplitude(angles, thomas_fermi))**2
assert np.all(ratios > 1) and np.all(np.diff(ratios) > 0)

sigma_tf, sigma_lin = born_transport(thomas_fermi), born_transport(lindhard)
sigma_formula = (4*np.pi/(a_star**2*kF**4)
                 * 0.5*(np.log(1 + 1/s) - 1/(1 + s)))
assert abs(sigma_tf/sigma_formula - 1) < 1e-7
velocity = const.hbar*kF*1e9/mass


def scattering_rate(sigma):
    return density*1e27*velocity*sigma*1e-18


def mobility(sigma):
    return const.e/(mass*scattering_rate(sigma))*1e4


# ---- Beyond Born: partial-wave Lippmann-Schwinger equation ----
def full_scattering(response, l_count=31):
    """Backward amplitude, transport cross-section, full and Born phases."""
    node, weight = np.polynomial.legendre.leggauss(48)
    angle = np.pi*(1 + node)/4
    p = kF*np.tan(angle)
    dp = kF*np.pi/4*weight/np.cos(angle)**2
    green = (2/np.pi)*dp*p**2/(kF**2 - p**2)
    on_shell = -(2/np.pi)*kF**2*np.sum(dp/(kF**2 - p**2))
    p, green = np.append(p, kF), np.append(green, on_shell)
    p1, p2 = p[:, None, None], p[None, :, None]
    # logarithmic momentum-transfer variable resolves the screened peak
    t_node, t_weight = np.polynomial.legendre.leggauss(120)
    low = np.log((p1 - p2)**2 + kTF**2)
    high = np.log((p1 + p2)**2 + kTF**2)
    t = (high + low)/2 + (high - low)/2*t_node
    q2 = np.maximum(np.exp(t) - kTF**2, 0)
    cosine = np.clip((p1**2 + p2**2 - q2)/(2*p1*p2), -1, 1)
    screened = (q2 + kTF**2)/(q2 + kTF**2*response(np.sqrt(q2)/(2*kF)))
    common = -(high - low)/2*t_weight*screened/(2*a_star*p1*p2)
    previous, current = np.zeros_like(cosine), np.ones_like(cosine)
    full, born = [], []
    for l in range(l_count):
        potential = np.sum(common*current, axis=2)
        matrix = np.eye(len(p)) - potential*green[None, :]
        k_matrix = np.linalg.solve(matrix, potential[:, -1])
        full.append(np.arctan(-kF*k_matrix[-1]))
        born.append(-kF*potential[-1, -1])
        following = ((2*l + 1)*cosine*current - l*previous)/(l + 1)
        previous, current = current, following
    full, born = np.array(full), np.array(born)
    l = np.arange(l_count)
    correction = np.exp(1j*full)*np.sin(full) - born
    amplitude = (born_amplitude(np.pi, response)
                 + np.sum((2*l + 1)*(-1.0)**l*correction)/kF)
    sigma = (4*np.pi/kF**2
             * np.sum((l[:-1] + 1)*np.sin(full[:-1] - full[1:])**2))
    return amplitude, sigma, full, born


def friedel_sum(phases):
    return 2/np.pi*np.sum((2*np.arange(len(phases)) + 1)*phases)


amp_tf, full_sigma_tf, phase_tf, born_tf = full_scattering(thomas_fermi)
amp_lin, full_sigma_lin, phase_lin, born_lin = full_scattering(lindhard)
assert abs(friedel_sum(born_tf) - 1) < 1e-3
assert abs(friedel_sum(born_lin) - 1) < 1e-3


def phase_slope(r, phase):
    return (2/a_star)*np.exp(-kTF*r)/(r*kF)*np.sin(kF*r + phase)**2


radial = solve_ivp(phase_slope, (1e-7, 30/kTF), [0.0], rtol=1e-8, atol=1e-10)
radial_phase = radial.y[0, -1]
assert abs(radial_phase - phase_tf[0]) < 1e-3  # momentum quadrature error
full_back_tf, full_back_lin = abs(amp_tf)**2, abs(amp_lin)**2

# ---- Finite temperature at fixed density; wavevectors in units of kF ----
theta_F = kT/EF


def occupation(k, mu):
    return expit((mu - k*k)/theta_F)


def density_error(mu):
    return quad(lambda k: k*k*occupation(k, mu), 0, 3, points=[1])[0] - 1/3


mu = brentq(density_error, 0.5, 1.2)


def thermal_integrand(k):
    return k*occupation(k, mu)*np.log(abs((1 + k)/(1 - k)))/2


thermal_back = (quad(thermal_integrand, 0, 1, limit=200)[0]
                + quad(thermal_integrand, 1, 3, limit=200)[0])
thermal_zero = quad(lambda k: occupation(k, mu), 0, 3, points=[1])[0]


def averaged_integrand(y):
    k = np.sqrt(max(mu + y*theta_F, 1e-14))
    return k*float(lindhard(1/k))/(4*np.cosh(y/2)**2)


kink = (1 - mu)/theta_F
thermal_average = (quad(averaged_integrand, -mu/theta_F, kink, limit=200)[0]
                   + quad(averaged_integrand, kink, 40, limit=200)[0])
assert abs(thermal_average - thermal_back) < 1e-5
R_thermal = ((1 + s*thermal_zero)/(1 + s*thermal_back))**2

# ---- Other neglected effects, sized for the same parameters ----
hubbard = 4/(2*(4 + 1))  # q^2/[2(q^2+kF^2)] at q = 2kF
local_factor = ((1 + s/2)/(1 + s*(1 - hubbard)/2))**2
alpha = (1 - mass_ratio)**2/gap
band_energy = (np.sqrt(1 + 4*alpha*EF) - 1)/(2*alpha)
mass_factor = 1 + 2*alpha*band_energy
anisotropy = 1.1
R_long = back_ratio(s/anisotropy**(2/3))
R_trans = back_ratio(s*anisotropy**(1/3))
bose = 1/np.expm1(phonon_energy/kT)
fermi_up = expit(-phonon_energy/kT)
fermi_down = expit(phonon_energy/kT)
phonon_factor = bose + 1 - fermi_down + bose + fermi_up
coupling = e2_eps0*phonon_energy/2*(1/eps_high - 1/eps_static)
phonon_rate = (2*np.pi/(const.hbar/const.e)*dos/2
               * coupling*phonon_factor/(2*kF**2))
mean_free_path = velocity*1e9/scattering_rate(sigma_lin)
low_density_cm3 = 1e19
scale = (low_density_cm3/density_cm3)**(1/3)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Electron and donor density", density_cm3, "cm^-3")
show("Mass / free-electron mass", mass_ratio)
show("Static relative permittivity", eps_static)
show("Temperature of use", temperature, "K")
show("Fermi wavevector kF", kF, "nm^-1")
show("Fermi energy", EF, "eV")
show("Thermal energy", kT, "eV")
show("Effective Bohr radius a*", a_star, "nm")
show("Density of states g", dos, "eV^-1 nm^-3")
show("TF wavevector kTF", kTF, "nm^-1")
show("s = kTF^2/(4 kF^2)", s)
show("F(1) from definition", response_from_definition(1.0), "", 6)
show("F(1) from diagonalization", diag_back)
show("F(0.6) closed form", float(lindhard(0.6)))
show("F(0.6) from diagonalization", diag_mid)
for degrees in (30, 60, 90, 120, 180):
    th = np.radians(degrees)
    F_here = float(lindhard(np.sin(th/2)))
    R_here = float((born_amplitude(th, lindhard)
                    / born_amplitude(th, thomas_fermi))**2)
    print(f"Angle {degrees} deg: F = {F_here:.4f}, Lindhard/TF = {R_here:.4f}")
show("Born backward cross-section, TF", back_tf, "nm^2/sr")
show("Born backward cross-section, Lindhard", back_lin, "nm^2/sr")
show("TF shortfall relative to Lindhard", 100*(1 - 1/R), "%", 3)
show("Born transport cross-section, TF", sigma_tf, "nm^2")
show("Born transport cross-section, Lindhard", sigma_lin, "nm^2")
show("Born donor-limited mobility, TF", mobility(sigma_tf), "cm^2/Vs")
show("Born donor-limited mobility, Lindhard", mobility(sigma_lin), "cm^2/Vs")
show("Born TF mobility excess over Lindhard", 100*(sigma_lin/sigma_tf - 1), "%", 3)
show("Full/Born backward, TF potential", full_back_tf/back_tf)
show("Full/Born backward, Lindhard potential", full_back_lin/back_lin)
show("Full-wave backward Lindhard/TF", full_back_lin/full_back_tf)
show("Full-wave mobility, TF", mobility(full_sigma_tf), "cm^2/Vs")
show("Full-wave mobility, Lindhard", mobility(full_sigma_lin), "cm^2/Vs")
show("s-wave phase, momentum equation", phase_tf[0], "rad", 5)
show("s-wave phase, radial equation", radial_phase, "rad", 5)
show("Friedel sum, full TF phases", friedel_sum(phase_tf))
show("Friedel sum, full Lindhard phases", friedel_sum(phase_lin))
show("300 K response at q=0 / g", thermal_zero)
show("300 K response at q=2kF / g", thermal_back)
show("300 K backward Lindhard/TF", R_thermal)
show("Hubbard extra backward factor", local_factor)
show("Rough band gap", gap, "eV")
show("Nonparabolic mass factor at EF", mass_factor)
show("Backward ratio with that mass, F held fixed", back_ratio(s*mass_factor))
print(f"Ratio, 10% mass anisotropy, one heavy axis: {R_long:.4f} (heavy), {R_trans:.4f} (light)")
print(f"Rough LO phonon: {phonon_energy} eV, high-freq. permittivity {eps_high}")
show("Donor scattering rate, Born Lindhard", scattering_rate(sigma_lin), "s^-1")
show("LO-phonon rate estimate at EF only", phonon_rate, "s^-1", 2)
show("kF times mean free path", kF*mean_free_path, "", 3)
show("Lower comparison density", low_density_cm3, "cm^-3")
show("Zero-temperature backward ratio at lower density", back_ratio(s/scale))
show("EF/kT at lower density, 300 K", EF*scale**2/kT, "", 3)
show("EF/kT at main density, 300 K", EF/kT, "", 3)
print("every check passed")
```

Running it gives:

```
Electron and donor density: 1e+20 cm^-3
Mass / free-electron mass: 0.2
Static relative permittivity: 9
Temperature of use: 300 K
Fermi wavevector kF: 1.436 nm^-1
Fermi energy: 0.3928 eV
Thermal energy: 0.02585 eV
Effective Bohr radius a*: 2.381 nm
Density of states g: 0.3819 eV^-1 nm^-3
TF wavevector kTF: 0.8762 nm^-1
s = kTF^2/(4 kF^2): 0.09309
F(1) from definition: 0.5
F(1) from diagonalization: 0.5
F(0.6) closed form: 0.8697
F(0.6) from diagonalization: 0.8697
Angle 30 deg: F = 0.9774, Lindhard/TF = 1.0269
Angle 60 deg: F = 0.9120, Lindhard/TF = 1.0495
Angle 90 deg: F = 0.8116, Lindhard/TF = 1.0619
Angle 120 deg: F = 0.6901, Lindhard/TF = 1.0721
Angle 180 deg: F = 0.5000, Lindhard/TF = 1.0909
Born backward cross-section, TF: 0.008678 nm^2/sr
Born backward cross-section, Lindhard: 0.009468 nm^2/sr
TF shortfall relative to Lindhard: 8.33 %
Born transport cross-section, TF: 0.4035 nm^2
Born transport cross-section, Lindhard: 0.4253 nm^2
Born donor-limited mobility, TF: 262.2 cm^2/Vs
Born donor-limited mobility, Lindhard: 248.8 cm^2/Vs
Born TF mobility excess over Lindhard: 5.39 %
Full/Born backward, TF potential: 1.315
Full/Born backward, Lindhard potential: 1.335
Full-wave backward Lindhard/TF: 1.107
Full-wave mobility, TF: 222 cm^2/Vs
Full-wave mobility, Lindhard: 208.6 cm^2/Vs
s-wave phase, momentum equation: 0.39105 rad
s-wave phase, radial equation: 0.39105 rad
Friedel sum, full TF phases: 1.041
Friedel sum, full Lindhard phases: 1.043
300 K response at q=0 / g: 0.9964
300 K response at q=2kF / g: 0.4971
300 K backward Lindhard/TF: 1.091
Hubbard extra backward factor: 1.037
Rough band gap: 3.4 eV
Nonparabolic mass factor at EF: 1.138
Backward ratio with that mass, F held fixed: 1.103
Ratio, 10% mass anisotropy, one heavy axis: 1.0855 (heavy), 1.0938 (light)
Rough LO phonon: 0.09 eV, high-freq. permittivity 5.3
Donor scattering rate, Born Lindhard: 3.535e+13 s^-1
LO-phonon rate estimate at EF only: 3.4e+12 s^-1
kF times mean free path: 33.8
Lower comparison density: 1e+19 cm^-3
Zero-temperature backward ratio at lower density: 1.191
EF/kT at lower density, 300 K: 3.27
EF/kT at main density, 300 K: 15.2
every check passed
```
